# Skin depth of copper at 10 GHz and current in narrow lines: a numerical check

```python
"""
Result under test: the classical skin depth of copper at 10 GHz is about
0.65 micrometre, delta = c / sqrt(2 pi sigma omega) in atomic units, and in an
isolated rectangular line of area A much smaller than delta^2 the skin effect
changes the current between centre and corner, to first order and under the
local law J = sigma E, only by the factor 1 - i*eps,
    eps = A ln(2) / (pi delta^2).
Symbols: sigma conductivity, omega angular frequency, c speed of light,
J current density along the line. Time factor exp(-i omega t).
Line geometry is in nm. Wall scattering, which the local law J = sigma E
leaves out, is sized separately with fully diffuse walls at zero frequency.
Electron inertia is left out too: in so narrow a line it shifts the phase
between centre and corner by an amount comparable with eps.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import expn

# Inputs: rough copper values and a round line geometry
resistivity = 1.7e-8          # ohm m, rough room-temperature value
lattice = 3.6e-10             # m, rough fcc lattice constant
frequency = 10e9              # Hz
width, height = 20.0, 40.0    # nm
pitch = 40.0                  # nm, centre to centre
temperature, hot_temperature = 293.0, 378.0   # K
liner = 2.0                   # nm, on both sides and the bottom
sigma = 1 / resistivity
omega = 2 * np.pi * frequency

# Skin depth from the formula in atomic units
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
sigma_au = sigma * const.hbar * bohr / const.e**2
omega_au = omega * const.hbar / hartree
c_au = 1 / const.fine_structure
delta_au = c_au / np.sqrt(2 * np.pi * sigma_au * omega_au)
delta = delta_au * bohr * 1e9     # nm

# Independent road: finite differences for E'' = -i omega mu0 sigma E in SI
points, depth = 4000, 8e-6
step = depth / (points + 1)
bands = np.ones((3, points), complex)
bands[1] = -2 + 1j * omega * const.mu_0 * sigma * step**2
source = np.zeros(points, complex)
source[0] = -1.0                  # unit field at the surface
field = solve_banded((1, 1), bands, source)
position = step * np.arange(1, points + 1) * 1e9
delta_numeric = np.interp(1.0, -np.log(np.abs(field)), position)
assert abs(delta_numeric / delta - 1) < 1e-4
assert 600 < delta < 700


def log_primitive(x, y):
    """Double primitive of ln sqrt(x^2+y^2); tiny shift avoids 0/0."""
    x, y = x + 1e-12, y + 1e-12
    return 0.5 * (x * y * np.log(x * x + y * y) - 3 * x * y
                  + x * x * np.arctan(y / x) + y * y * np.arctan(x / y))


def cell_potential(px, py, cx, cy, wx, wy):
    """Integral of ln|r-r'| over cells centred at (cx,cy), seen from (px,py)."""
    dx, dy = cx - px, cy - py
    return (log_primitive(dx + wx / 2, dy + wy / 2)
            - log_primitive(dx - wx / 2, dy + wy / 2)
            - log_primitive(dx + wx / 2, dy - wy / 2)
            + log_primitive(dx - wx / 2, dy - wy / 2))


# The closed form of the cell integral against Gauss quadrature
node, weight = np.polynomial.legendre.leggauss(30)
gx, gy = np.meshgrid(3 + node, -2 + 2 * node, indexing="ij")
quadrature = np.sum(np.outer(weight, 2 * weight) * np.log(np.hypot(gx, gy)))
assert abs(quadrature - cell_potential(0.0, 0.0, 3.0, -2.0, 2.0, 4.0)) < 1e-8


def solve_line(w, t, nx, ny, skin, neighbour=None):
    """Solve the integral equation; return cell currents and J(corner)/J(centre)."""
    hx, hy = w / nx, t / ny
    xs = (np.arange(nx) + 0.5) * hx - w / 2
    ys = (np.arange(ny) + 0.5) * hy - t / 2
    x, y = [a.ravel() for a in np.meshgrid(xs, ys, indexing="ij")]
    kernel = cell_potential(x[:, None], y[:, None], x, y, hx, hy)
    if neighbour is not None:     # mirror image carrying opposite current
        kernel = kernel - cell_potential(x[:, None], y[:, None],
                                         neighbour - x, y, hx, hy)
    beta = 1 / (np.pi * skin**2)
    current = np.linalg.solve(np.eye(nx * ny) + 1j * beta * kernel,
                              np.ones(nx * ny, complex))
    ratio = None
    if neighbour is None:
        at = [1 - 1j * beta * np.sum(cell_potential(a, b, x, y, hx, hy) * current)
              for a, b in ((w / 2, t / 2), (0.0, 0.0))]
        ratio = at[0] / at[1]
    return current.reshape(nx, ny), ratio, xs


area = width * height
eps = area * np.log(2) / (np.pi * delta**2)
nx, ny = 10, 20
J, corner_ratio, xs = solve_line(width, height, nx, ny, delta)
assert abs((corner_ratio - 1) / (-1j * eps) - 1) < 3e-3

# The integral solution must obey the differential equation inside the metal
h = width / nx
i, j = nx // 2, ny // 2
laplacian = (J[i+1, j] + J[i-1, j] + J[i, j+1] + J[i, j-1] - 4 * J[i, j]) / h**2
assert abs(laplacian / J[i, j] / (-2j / delta**2) - 1) < 5e-3

# Magnitude changes at second order: doubling the frequency multiplies it by 4
magnitude_change = abs(corner_ratio) - 1
double_ratio = solve_line(width, height, nx, ny, delta / np.sqrt(2))[1]
assert abs((abs(double_ratio) - 1) / magnitude_change - 4) < 0.04

# AC resistance: spread of J against the real part of drive field / current
eta = J / J.mean() - 1
excess = np.mean(np.abs(eta)**2)
excess_impedance = (1 / J.mean()).real - 1
assert abs(excess_impedance / excess - 1) < 1e-4
assert 0 < excess < eps**2 / 4

# A plate just as narrow but very tall does show crowding at its ends
plate_height = 200e3              # nm
plate_ratio = solve_line(width, plate_height, 1, 400, delta)[1]
plate_eps = width * plate_height * np.log(2) / (np.pi * delta**2)
assert abs(plate_ratio) > 1.2

# Neighbour with opposite current: left-right variation at mid-height
J_pair, _, _ = solve_line(width, height, nx, ny, delta, neighbour=pitch)
pair_change = abs((J_pair[-1, ny // 2] - J_pair[0, ny // 2]) / J_pair.mean())
filament = (area / (np.pi * delta**2)
            * np.log((pitch - xs[0]) / (pitch - xs[-1])))
assert abs(pair_change / filament - 1) < 0.15    # neighbour is not a thin filament
pair_formula = (area / (np.pi * delta**2)
                * np.log((pitch + width / 2) / (pitch - width / 2)))

# Free-electron estimates, one conduction electron per atom
density = 4 / lattice**3
fermi_velocity = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
tau = const.m_e * sigma / (density * const.e**2)
path = fermi_velocity * tau * 1e9  # nm
displacement = omega * const.epsilon_0 / sigma
assert path / delta < 0.1 and omega * tau < 0.01 and displacement < 1e-6
assert path > width               # local law fails inside the line

# Diffuse walls at zero frequency: direction average over free paths
mu, mu_weight = np.polynomial.legendre.leggauss(60)
mu, mu_weight = (mu + 1) / 2, mu_weight / 2
phi = (np.arange(240) + 0.5) * 2 * np.pi / 240
nxdir = np.sqrt(1 - mu[:, None]**2) * np.cos(phi)
nydir = np.sqrt(1 - mu[:, None]**2) * np.sin(phi)


def wall_conductivity(px, py, w, t):
    """Local conductivity over bulk conductivity in a w x t line."""
    to_side = (w / 2 - np.sign(nxdir) * px) / np.abs(nxdir)
    to_top = (t / 2 - np.sign(nydir) * py) / np.abs(nydir)
    free = 1 - np.exp(-np.minimum(to_side, to_top) / path)
    return 3 * np.sum(mu_weight * mu**2 * free.mean(axis=1))


# Limit of a very tall line: exponential-integral formula for a thin film
for px in (0.0, width / 2):
    film = 1 - 0.75 * sum(expn(2, d / path) - expn(4, d / path)
                          for d in (width / 2 - px, width / 2 + px))
    assert abs(wall_conductivity(px, 0.0, width, 1e9) - film) < 3e-3

centre = wall_conductivity(0.0, 0.0, width, height)
side = wall_conductivity(width / 2, 0.0, width, height)
ys = (np.arange(ny) + 0.5) * height / ny - height / 2
mean = np.mean([wall_conductivity(a, b, width, height) for a in xs for b in ys])
assert side < mean < centre < 1
assert 1 - side / centre > 100 * eps   # walls matter far more than skin effect

hot_delta = delta * np.sqrt(hot_temperature / temperature)
liner_fraction = (width - 2 * liner) * (height - liner) / area

print(f"Input resistivity (rough): {resistivity*1e8:.1f} uOhm cm")
print(f"Input lattice constant (rough): {lattice*1e10:.1f} angstrom")
print(f"Input frequency: {frequency/1e9:.0f} GHz")
print(f"Input temperature: {temperature:.0f} K")
print(f"Input line width, height: {width:.0f}, {height:.0f} nm")
print(f"Conductivity: {sigma_au:.3f} atomic units")
print(f"Angular frequency: {omega_au:.4e} atomic units")
print(f"Speed of light: {c_au:.3f} atomic units")
print(f"Skin depth: {delta_au:.0f} bohr")
print(f"Skin depth, formula: {delta/1e3:.4f} um")
print(f"Skin depth, formula: {delta*10:.0f} angstrom")
print(f"Skin depth, finite differences: {delta_numeric/1e3:.4f} um")
print(f"Width / skin depth: {width/delta:.4f} (no unit)")
print(f"Line area: {area:.0f} nm^2")
print(f"Area / skin depth squared: {area/delta**2:.3e} (no unit)")
print(f"Corner phase lead eps, formula: {eps:.3e} rad")
print(f"Corner phase lead, solved: {-np.angle(corner_ratio):.3e} rad")
print(f"Corner/centre |J| minus 1, solved: {magnitude_change:.2e} (no unit)")
print(f"AC/DC resistance minus 1, from cell centres (slightly low): {excess:.2e} (no unit)")
print(f"Bound eps^2/4 on that excess: {eps**2/4:.2e} (no unit)")
print(f"Tall plate height, same width: {plate_height/1e3:.0f} um")
print(f"Tall plate eps (first order fails): {plate_eps:.2f} (no unit)")
print(f"Tall plate corner/centre |J|, solved: {abs(plate_ratio):.2f} (no unit)")
print(f"Neighbour pitch: {pitch:.0f} nm")
print(f"Neighbour: edge-to-edge change, formula: {pair_formula:.2e} (no unit)")
print(f"Neighbour: outer-cell change, formula: {filament:.2e} (no unit)")
print(f"Neighbour: outer-cell change, solved: {pair_change:.2e} (no unit)")
print(f"Electron density: {density*1e-30:.4f} per cubic angstrom")
print(f"Fermi velocity: {fermi_velocity:.2e} m/s")
print(f"Collision time: {tau*1e15:.1f} fs")
print(f"Mean free path: {path:.1f} nm")
print(f"Mean free path / skin depth: {path/delta:.3f} (no unit)")
print(f"Mean free path / width: {path/width:.2f} (no unit)")
print(f"omega * collision time: {omega*tau:.2e} (no unit)")
print(f"Displacement / conduction current: {displacement:.1e} (no unit)")
print(f"Diffuse walls, centre conductivity / bulk: {centre:.2f} (no unit)")
print(f"Diffuse walls, mid-side conductivity / bulk: {side:.2f} (no unit)")
print(f"Diffuse walls, mid-side / centre current: {side/centre:.2f} (no unit)")
print(f"Diffuse walls, cell-centre mean conductivity / bulk (slightly high): {mean:.2f} (no unit)")
print(f"Diffuse walls, line resistivity: {resistivity*1e8/mean:.1f} uOhm cm")
print(f"Hot operating temperature: {hot_temperature:.0f} K")
print(f"Skin depth when hot (resistivity ~ T): {hot_delta/1e3:.2f} um")
print(f"Liner thickness: {liner:.0f} nm")
print(f"Copper area fraction with liner: {liner_fraction:.2f} (no unit)")
print("done: every assertion held")
```

Printed output:

```
Input resistivity (rough): 1.7 uOhm cm
Input lattice constant (rough): 3.6 angstrom
Input frequency: 10 GHz
Input temperature: 293 K
Input line width, height: 20, 40 nm
Conductivity: 12.788 atomic units
Angular frequency: 1.5198e-06 atomic units
Speed of light: 137.036 atomic units
Skin depth: 12401 bohr
Skin depth, formula: 0.6562 um
Skin depth, formula: 6562 angstrom
Skin depth, finite differences: 0.6562 um
Width / skin depth: 0.0305 (no unit)
Line area: 800 nm^2
Area / skin depth squared: 1.858e-03 (no unit)
Corner phase lead eps, formula: 4.099e-04 rad
Corner phase lead, solved: 4.099e-04 rad
Corner/centre |J| minus 1, solved: 5.49e-08 (no unit)
AC/DC resistance minus 1, from cell centres (slightly low): 8.93e-09 (no unit)
Bound eps^2/4 on that excess: 4.20e-08 (no unit)
Tall plate height, same width: 200 um
Tall plate eps (first order fails): 2.05 (no unit)
Tall plate corner/centre |J|, solved: 2.40 (no unit)
Neighbour pitch: 40 nm
Neighbour: edge-to-edge change, formula: 3.02e-04 (no unit)
Neighbour: outer-cell change, formula: 2.71e-04 (no unit)
Neighbour: outer-cell change, solved: 2.53e-04 (no unit)
Electron density: 0.0857 per cubic angstrom
Fermi velocity: 1.58e+06 m/s
Collision time: 24.3 fs
Mean free path: 38.5 nm
Mean free path / skin depth: 0.059 (no unit)
Mean free path / width: 1.92 (no unit)
omega * collision time: 1.53e-03 (no unit)
Displacement / conduction current: 9.5e-09 (no unit)
Diffuse walls, centre conductivity / bulk: 0.52 (no unit)
Diffuse walls, mid-side conductivity / bulk: 0.33 (no unit)
Diffuse walls, mid-side / centre current: 0.63 (no unit)
Diffuse walls, cell-centre mean conductivity / bulk (slightly high): 0.43 (no unit)
Diffuse walls, line resistivity: 4.0 uOhm cm
Hot operating temperature: 378 K
Skin depth when hot (resistivity ~ T): 0.75 um
Liner thickness: 2 nm
Copper area fraction with liner: 0.76 (no unit)
done: every assertion held
```
